**Grassmann geodesic and parallel transport from the thin SVD of the direction**

For an $n\times p$ matrix $C$ with $C^\dagger C=I$, projector $P=CC^\dagger$, horizontal matrices $H$ and $G$ ($C^\dagger H=C^\dagger G=0$) and thin SVD $H=U\Sigma V^\dagger$, the geodesic is $C(t)=CV\cos(\Sigma t)V^\dagger+U\sin(\Sigma t)V^\dagger$ and the parallel transport is $\tau G=G-[CV\sin\Sigma t+U(I-\cos\Sigma t)]U^\dagger G$. On four random cases (generic, $n<2p$, degenerate singular values with a zero, complex) the program asserts agreement with numerical integration of $\ddot C=-C\dot C^\dagger\dot C$ and $\dot G=-C\dot C^\dagger G$, with the exponential of $HC^\dagger-CH^\dagger$, and with the extrapolated limit of repeated tangent projection of $GC^\dagger+CG^\dagger$, the last also along a curve that is not a geodesic. It asserts that the action $\frac14\int\operatorname{tr}\dot P^2dt$ is stationary and that $\ddot P$ commutes with $P$ on the geodesic but not on the line $C+tH$. It also asserts orthonormality, isometry, covariance of the geodesic under $C\to CQ$, the principal angles, the norm lost by a single projection, the shorter path past a quarter turn, and the loss of orthonormality for a non-horizontal direction. For water at RHF/6-31G in the Löwdin basis, with $D=2P$ and $F=h+W[D]$, it asserts the formulas for $E'$ and $E''$ against finite differences, and that geodesic conjugate gradient and steepest descent reach the PySCF energy, the former in fewer steps. The output lists the errors of the random tests and the first two steps from the core-Hamiltonian guess in aJ and rad, including a negative curvature in step 1 and a negative Polak–Ribière $\beta$ in step 2. The final energy is $-331.270583$ aJ ($-75.983940$ hartree), reached in 33 steps against 152.

## Numerical check

```python
# Grassmann geodesic and parallel transport (Edelman-Arias-Smith form).
# C: n x p, C^+ C = I;  P = C C^+;  H, G horizontal (C^+ H = C^+ G = 0);  H = U Sigma V^+ thin SVD.
#   C(t)   = C V cos(Sigma t) V^+ + U sin(Sigma t) V^+
#   dC/dt  = (-C V sin(Sigma t) + U cos(Sigma t)) Sigma V^+
#   tau G  = G - [C V sin(Sigma t) + U (1 - cos(Sigma t))] U^+ G
# Definitions used as independent checks: geodesic = stationary action (1/4) int tr(Pdot^2) dt,
# i.e. Pddot commutes with P; transport = limit of repeated projection of X = G C^+ + C G^+
# on the tangent space. Example: water RHF/6-31G, Loewdin basis, D = 2P, F = h + W[D].
import numpy as np
from numpy.linalg import norm, svd, qr, eigh, solve
from scipy.linalg import expm
from scipy.integrate import solve_ivp
from scipy.optimize import brentq
from scipy.constants import physical_constants as pc
from pyscf import gto, scf

rng = np.random.default_rng(7)
dag = lambda M: M.conj().T
thin = lambda H: svd(H, full_matrices=False)
inner = lambda A, B: np.real(np.sum(A.conj() * B))

def geodesic(C, f, t):
    U, s, Vh = f
    return (C @ dag(Vh) * np.cos(s * t) + U * np.sin(s * t)) @ Vh
def velocity(C, f, t):
    U, s, Vh = f
    return (-C @ dag(Vh) * np.sin(s * t) + U * np.cos(s * t)) * s @ Vh
def transport(C, f, t, G):
    U, s, Vh = f
    return G - (C @ dag(Vh) * np.sin(s * t) + U * (1 - np.cos(s * t))) @ (dag(U) @ G)
def projector(Y):
    return Y @ solve(dag(Y) @ Y, dag(Y))
def embed(C, G):
    return G @ dag(C) + C @ dag(G)
def principal_angles(Y1, Y2):
    # ascending angles between the column spaces, from their sines and cosines
    Q1, Q2 = qr(Y1)[0], qr(Y2)[0]
    M = dag(Q1) @ Q2
    return np.arctan2(svd(Q2 - Q1 @ M, compute_uv=False)[::-1], svd(M, compute_uv=False))
def repeated_projection(curve, X, steps):
    eye = np.eye(X.shape[0])
    for t in np.arange(1, steps + 1) / steps:
        P = projector(curve(t))
        X = P @ X @ (eye - P) + (eye - P) @ X @ P
    return X
def check_against_projection(curve, X0, target):
    a, b = repeated_projection(curve, X0, 1000), repeated_projection(curve, X0, 2000)
    assert 1.9 < norm(a - target) / norm(b - target) < 2.1   # first-order convergence
    err = norm(2 * b - a - target)                           # extrapolated, O(1/N^2)
    assert err < 2e-5
    return err
def action(curve, bend, eps):
    x, w = np.polynomial.legendre.leggauss(24)
    path = lambda t: projector(curve(t) + eps * np.sin(np.pi * t) * bend)
    h = 1e-4
    return sum(0.5 * wi * 0.25 * norm((path(t + h) - path(t - h)) / (2 * h)) ** 2
               for t, wi in zip(0.5 * (x + 1), w))
def tangential_acceleration(curve, t, h=1e-3):
    P = projector(curve(t))
    Pdd = (projector(curve(t + h)) - 2 * P + projector(curve(t - h))) / h ** 2
    return norm(Pdd @ P - P @ Pdd)

print("Random tests, t = 1, largest sigma = 1.2 (all dimensionless)")
for name, n, p in [("generic", 9, 3), ("n<2p", 7, 5), ("degenerate", 8, 3), ("complex", 6, 2)]:
    def rand(a, b):
        M = rng.normal(size=(a, b))
        return M + 1j * rng.normal(size=(a, b)) if name == "complex" else M
    full = qr(rand(n, n))[0]
    C, virt = full[:, :p], full[:, p:]
    H = virt @ rand(n - p, p)
    if name == "degenerate":
        H = virt[:, :p] * np.array([1.0, 1.0, 0.0]) @ qr(rand(p, p))[0]
    H *= 1.2 / norm(H, 2)
    G, G2 = virt @ rand(n - p, p), virt @ rand(n - p, p)
    G, G2 = G / norm(G), G2 / norm(G2)
    f = thin(H)
    geo = lambda t: geodesic(C, f, t)
    line = lambda t: C + t * H
    C1, H1, tG = geo(1.0), velocity(C, f, 1.0), transport(C, f, 1.0, G)
    # nonlinear geodesic and transport equations integrated numerically
    def rhs(t, y):
        c, v, g = y.reshape(3, n, p)
        return np.array([v, -c @ (dag(v) @ v), -c @ (dag(v) @ g)]).ravel()
    sol = solve_ivp(rhs, (0, 1), np.array([C, H, G]).ravel(), method="DOP853", rtol=1e-11, atol=1e-12)
    err_ode = norm(sol.y[:, -1].reshape(3, n, p) - np.array([C1, H1, tG]))
    assert err_ode < 1e-8
    R = expm(H @ dag(C) - C @ dag(H))
    err_exp = norm(R @ C - C1) + norm(R @ G - tG) + norm(R @ H - H1)
    assert err_exp < 1e-11
    assert norm(dag(C1) @ C1 - np.eye(p)) + norm(dag(C1) @ H1) + norm(dag(C1) @ tG) < 1e-12
    assert norm(dag(H1) @ H1 - dag(H) @ H) < 1e-12
    assert abs(inner(tG, transport(C, f, 1.0, G2)) - inner(G, G2)) < 1e-12
    Q = qr(rand(p, p))[0]
    assert norm(geodesic(C @ Q, thin(H @ Q), 1.0) - C1 @ Q) < 1e-12
    assert norm(principal_angles(C, C1) - np.sort(f[1])) < 1e-7
    assert norm(principal_angles(C, line(1.0)) - np.sort(np.arctan(f[1]))) < 1e-7
    # definitions on the projector
    assert tangential_acceleration(geo, 0.7) < 1e-4 and tangential_acceleration(line, 0.7) > 1e-2
    assert abs(action(geo, C, 0.0) - 0.5 * norm(H) ** 2) < 1e-6
    var_geo, var_line = 0.0, 0.0
    for _ in range(3):
        bend = rand(n, p); bend /= norm(bend)
        var = lambda c: abs(action(c, bend, 1e-4) - action(c, bend, -1e-4)) / 2e-4
        var_geo, var_line = max(var_geo, var(geo)), max(var_line, var(line))
    assert var_geo < 1e-5 and var_line > 1e-3
    err_proj = check_against_projection(geo, embed(C, G), embed(C1, tG))
    lost = norm(np.sin(f[1])[:, None] * (dag(f[0]) @ G)) ** 2
    assert abs(norm(G - projector(C1) @ G) ** 2 - (1 - lost)) < 1e-12 and lost > 1e-3
    # past a quarter turn: same subspace by a shorter geodesic
    s_long = f[1] * 1.5
    s_short = np.where(s_long > np.pi / 2, s_long - np.pi, s_long)
    H_short = f[0] * s_short @ f[2]
    assert norm(projector(geodesic(C, thin(H_short), 1.0)) - projector(geo(1.5))) < 1e-11
    assert norm(H_short) < 1.5 * norm(H) - 1e-2
    # a vertical part in the direction generally destroys orthonormality
    B = rand(p, p); B = (B - dag(B)) / norm(B - dag(B))
    bad = geodesic(C, thin(H + C @ B), 1.0)
    err_bad = norm(dag(bad) @ bad - np.eye(p))
    assert err_bad > 1e-2
    overlap_CU = norm(dag(C) @ f[0])
    if name == "n<2p":
        assert overlap_CU > 1.0
    # metric, horizontal lift and transport equation on a curve that is not a geodesic
    A = rand(n, n); A = (A - dag(A)) / norm(A - dag(A), 2)
    Bocc = dag(C) @ A @ C
    raw = lambda t: expm(t * A) @ C
    lift = lambda t: raw(t) @ expm(-t * Bocc)
    dlift = lambda t: A @ lift(t) - lift(t) @ Bocc
    h = 1e-5
    fd = (lift(0.6 + h) - lift(0.6 - h)) / (2 * h)
    Pdot = (projector(raw(0.6 + h)) - projector(raw(0.6 - h))) / (2 * h)
    assert norm(dag(lift(0.6)) @ fd) < 1e-8 and abs(0.5 * norm(Pdot) ** 2 - norm(fd) ** 2) < 1e-8
    sol = solve_ivp(lambda t, y: (-lift(t) @ (dag(dlift(t)) @ y.reshape(n, p))).ravel(),
                    (0, 1), G.ravel(), method="DOP853", rtol=1e-10, atol=1e-12)
    lam, vec = eigh(1j * A)
    raw_fast = lambda t: (vec * np.exp(-1j * lam * t)) @ (dag(vec) @ C)
    check_against_projection(raw_fast, embed(C, G), embed(lift(1.0), sol.y[:, -1].reshape(n, p)))
    print(f"{name} n={n} p={p}: err ODE {err_ode:.0e}, expm {err_exp:.0e}, projection limit {err_proj:.0e}")
    print(f"  |dA/deps| geodesic {var_geo:.0e}, line {var_line:.3f}; |C+U| {overlap_CU:.3f}; non-horiz err {err_bad:.3f}")

# ---------------- worked example ----------------
aJ = pc["Hartree energy"][0] / 1e-18
bohr = pc["Bohr radius"][0]
r_OH, angle = 96e-12, 104.5
x, z = r_OH / bohr * np.sin(np.radians(angle / 2)), r_OH / bohr * np.cos(np.radians(angle / 2))
mol = gto.M(atom=[("O", (0, 0, 0)), ("H", (x, 0, z)), ("H", (-x, 0, z))],
            unit="Bohr", basis="6-31g", verbose=0)
scf.hf.MUTE_CHKFILE = True
mf = scf.RHF(mol); mf.chkfile = None; mf.conv_tol = 1e-12
E_ref = mf.kernel()
assert mf.converged
n, p = mol.nao, mol.nelectron // 2
S = mol.intor("int1e_ovlp")
w, v = eigh(S)
X = v / np.sqrt(w) @ v.T
hcore = X @ mf.get_hcore() @ X
eri = np.einsum("abcd,ap,bq,cr,ds->pqrs", mol.intor("int2e"), X, X, X, X, optimize=True)
Wmat = (eri - 0.5 * eri.transpose(0, 2, 1, 3)).reshape(n * n, n * n)
W = lambda D: (Wmat @ D.ravel()).reshape(n, n)
fock = lambda C: hcore + W(2 * C @ C.T)
energy = lambda C: inner(C, (hcore + fock(C)) @ C) + mol.energy_nuc()
horizontal = lambda C, M: M - C @ (C.T @ M)
gradient = lambda C: horizontal(C, horizontal(C, 4 * fock(C) @ C))  # second pass removes rounding
def slope(C, f, t):
    c = geodesic(C, f, t)
    return 4 * inner(velocity(C, f, t), fock(c) @ c)
def curvature_terms(C, H):
    F, Dd = fock(C), 2 * embed(C, H)
    return 4 * inner(H, F @ H), -4 * inner(H.T @ H, C.T @ F @ C), inner(Dd, W(Dd))
def line_search(C, H, f):
    k = sum(curvature_terms(C, H))
    lo, hi = 0.0, (min(0.2, -slope(C, f, 0.0) / k) if k > 0 else 0.1)
    while slope(C, f, hi) < 0:
        lo, hi = hi, 1.5 * hi
    return brentq(lambda t: slope(C, f, t), lo, hi, xtol=1e-14, rtol=1e-10)
def minimise(C, conjugate):
    G = gradient(C); D = -G; log = []
    while norm(G) > 1e-6 and len(log) < 5000:
        H = D / norm(D); f = thin(H); t = line_search(C, H, f)
        Cn = geodesic(C, f, t); Gn = gradient(Cn); tG = transport(C, f, t, G)
        beta = inner(Gn, Gn - tG) / inner(G, G)
        log.append(dict(C=C, G=G, H=H, f=f, t=t, Cn=Cn, Gn=Gn, tG=tG, beta=beta))
        D = horizontal(Cn, -Gn + (max(beta, 0) if conjugate else 0) * transport(C, f, t, D))
        C, G = Cn, Gn
    return C, log

C0 = eigh(hcore)[1][:, :p]
assert abs(energy(C0) - mf.energy_tot(2 * X @ C0 @ C0.T @ X)) < 1e-9
C_cg, log = minimise(C0, True)
C_sd, log_sd = minimise(C0, False)
s1, s2 = log[0], log[1]
for s in (s1, s2):
    for t0 in (0.0, 0.1):
        h = 2e-3
        e = [energy(geodesic(s["C"], s["f"], t0 + k * h)) for k in (-2, -1, 0, 1, 2)]
        assert abs((e[0] - 8 * e[1] + 8 * e[3] - e[4]) / (12 * h) - slope(s["C"], s["f"], t0)) < 1e-6
        k2 = sum(curvature_terms(geodesic(s["C"], s["f"], t0), velocity(s["C"], s["f"], t0)))
        assert abs((-e[0] + 16 * e[1] - 30 * e[2] + 16 * e[3] - e[4]) / (12 * h * h) - k2) < 1e-5
    assert all(energy(geodesic(s["C"], s["f"], s["t"] + d)) > energy(s["Cn"]) for d in (-0.01, 0.01))
    assert norm(s["Cn"].T @ s["tG"]) < 1e-11 and abs(norm(s["tG"]) - norm(s["G"])) < 1e-11
assert abs(slope(C0, s1["f"], 0.0) + norm(s1["G"])) < 1e-10
cos1 = inner(s1["Gn"], s1["tG"]) / norm(s1["Gn"]) / norm(s1["tG"])
assert abs(cos1) < 1e-7
angles = principal_angles(C0, s1["Cn"])[::-1]
assert norm(np.sort(angles) - np.sort(np.arcsin(abs(np.sin(s1["f"][1] * s1["t"]))))) < 1e-7
C_ao = X @ C_cg
orth = norm(C_ao.T @ S @ C_ao - np.eye(p))
assert orth < 1e-11
assert abs(energy(C_cg) - E_ref) < 1e-9 and abs(energy(C_sd) - E_ref) < 1e-9
assert len(log) < len(log_sd) < 5000

row = lambda a: " ".join(f"{q:.5f}" for q in a)
print(f"Water RHF/6-31G: r(OH) = {r_OH * 1e12:.1f} pm, angle = {angle} deg, n = {n}, p = {p}")
print(f"manifold dimension p(n-p) = {p * (n - p)};  1 hartree = {aJ:.8f} aJ")
print(f"E(core guess) = {energy(C0) * aJ:.6f} aJ")
for i, s in ((1, s1), (2, s2)):
    k = curvature_terms(s["C"], s["H"])
    print(f"--- step {i} (unit direction, t in rad)")
    print(f"|G| = {norm(s['G']) * aJ:.5f} aJ/rad; E'(0) = {slope(s['C'], s['f'], 0.0) * aJ:.5f} aJ/rad")
    print(f"sigma (dimensionless) = {row(s['f'][1])}")
    print(f"E''(0) terms: HFH {k[0] * aJ:.4f}, CFC {k[1] * aJ:.4f}, response {k[2] * aJ:.4f} aJ/rad^2")
    print(f"E''(0) = {sum(k) * aJ:.4f} aJ/rad^2; -E'/E'' = {-slope(s['C'], s['f'], 0.0) / sum(k):.5f} rad")
    print(f"line minimum t* = {s['t']:.5f} rad; sigma t* = {row(s['f'][1] * s['t'])} rad")
    print(f"E(t*) = {energy(s['Cn']) * aJ:.6f} aJ; change = {(energy(s['Cn']) - energy(s['C'])) * aJ:.6f} aJ")
    Gp = horizontal(s["Cn"], s["G"])
    print(f"|tau G| = {norm(s['tG']) * aJ:.5f}, |projected G| = {norm(Gp) * aJ:.5f} aJ/rad")
    print(f"|C(t*)^T G| = {norm(s['Cn'].T @ s['G']) * aJ:.5f}, |C(t*)^T tau G| = {norm(s['Cn'].T @ s['tG']) * aJ:.0e} aJ/rad")
    print(f"|G+| = {norm(s['Gn']) * aJ:.5f} aJ/rad; |G|^2 = {norm(s['G']) ** 2 * aJ ** 2:.4f} aJ^2/rad^2")
    print(f"<G+,G+> = {inner(s['Gn'], s['Gn']) * aJ ** 2:.4f}, <G+,tau G> = {inner(s['Gn'], s['tG']) * aJ ** 2:.4f}, "
          f"<G+,G> = {inner(s['Gn'], s['G']) * aJ ** 2:.4f} aJ^2/rad^2")
    beta_plain = inner(s["Gn"], s["Gn"] - s["G"]) / inner(s["G"], s["G"])
    print(f"beta transported = {s['beta']:.6f}; projected or untransported = {beta_plain:.6f}")
print(f"step 1 principal angles from subspaces = {row(angles)} rad")
print(f"steps to |G| < {1e-6 * aJ:.2e} aJ/rad: conjugate gradient {len(log)}, steepest descent {len(log_sd)}")
print(f"E(geodesic CG) = {energy(C_cg) * aJ:.7f} aJ = {energy(C_cg):.9f} hartree")
print(f"E(PySCF SCF)   = {E_ref * aJ:.7f} aJ = {E_ref:.9f} hartree")
print(f"final |C_AO^T S C_AO - I| = {orth:.0e} (no re-orthonormalisation)")
print("PASS")
```

Printed output:

```
Random tests, t = 1, largest sigma = 1.2 (all dimensionless)
generic n=9 p=3: err ODE 4e-11, expm 2e-14, projection limit 4e-07
  |dA/deps| geodesic 6e-09, line 0.127; |C+U| 0.000; non-horiz err 0.226
n<2p n=7 p=5: err ODE 4e-11, expm 3e-15, projection limit 4e-07
  |dA/deps| geodesic 6e-09, line 0.110; |C+U| 1.732; non-horiz err 0.269
degenerate n=8 p=3: err ODE 5e-11, expm 2e-15, projection limit 2e-07
  |dA/deps| geodesic 4e-09, line 0.125; |C+U| 0.885; non-horiz err 0.293
complex n=6 p=2: err ODE 3e-11, expm 2e-15, projection limit 1e-06
  |dA/deps| geodesic 8e-09, line 0.112; |C+U| 0.000; non-horiz err 0.117
Water RHF/6-31G: r(OH) = 96.0 pm, angle = 104.5 deg, n = 13, p = 5
manifold dimension p(n-p) = 40;  1 hartree = 4.35974472 aJ
E(core guess) = -303.526112 aJ
--- step 1 (unit direction, t in rad)
|G| = 31.76031 aJ/rad; E'(0) = -31.76031 aJ/rad
sigma (dimensionless) = 0.62417 0.51069 0.42884 0.40702 0.00640
E''(0) terms: HFH 22.3181, CFC -17.5642, response -6.9237 aJ/rad^2
E''(0) = -2.1698 aJ/rad^2; -E'/E'' = -14.63773 rad
line minimum t* = 1.04618 rad; sigma t* = 0.65299 0.53427 0.44865 0.42581 0.00670 rad
E(t*) = -325.477578 aJ; change = -21.951466 aJ
|tau G| = 31.76031, |projected G| = 27.05597 aJ/rad
|C(t*)^T G| = 16.63406, |C(t*)^T tau G| = 9e-15 aJ/rad
|G+| = 43.82350 aJ/rad; |G|^2 = 1008.7172 aJ^2/rad^2
<G+,G+> = 1920.4990, <G+,tau G> = -0.0000, <G+,G> = 21.0920 aJ^2/rad^2
beta transported = 1.903902; projected or untransported = 1.882993
--- step 2 (unit direction, t in rad)
|G| = 43.82350 aJ/rad; E'(0) = -25.71675 aJ/rad
sigma (dimensionless) = 0.63773 0.48484 0.43339 0.40638 0.07257
E''(0) terms: HFH 24.1247, CFC 83.8881, response 1.9118 aJ/rad^2
E''(0) = 109.9246 aJ/rad^2; -E'/E'' = 0.23395 rad
line minimum t* = 0.22414 rad; sigma t* = 0.14294 0.10867 0.09714 0.09108 0.01627 rad
E(t*) = -328.393079 aJ; change = -2.915501 aJ
|tau G| = 43.82350, |projected G| = 43.40527 aJ/rad
|C(t*)^T G| = 6.04002, |C(t*)^T tau G| = 9e-15 aJ/rad
|G+| = 13.34515 aJ/rad; |G|^2 = 1920.4990 aJ^2/rad^2
<G+,G+> = 178.0931, <G+,tau G> = 292.9669, <G+,G> = 290.5943 aJ^2/rad^2
beta transported = -0.059815; projected or untransported = -0.058579
step 1 principal angles from subspaces = 0.65299 0.53427 0.44865 0.42581 0.00670 rad
steps to |G| < 4.36e-06 aJ/rad: conjugate gradient 33, steepest descent 152
E(geodesic CG) = -331.2705827 aJ = -75.983940299 hartree
E(PySCF SCF)   = -331.2705827 aJ = -75.983940299 hartree
final |C_AO^T S C_AO - I| = 2e-14 (no re-orthonormalisation)
PASS
```
